# Why pairwise Hong-Ou-Mandel visibilities cannot fully predict three-photon interference: test program

```python
# Result under test: three photons with equal pairwise Hong-Ou-Mandel (HOM)
# visibilities can have different three-photon statistics, because these also
# depend on the triad phase phi = arg(<1|2><2|3><3|1>).
# r: overlap magnitude, V = r^2: HOM visibility, R: product of the three
# magnitudes, S: sum of their squares, U[j, k]: amplitude from input k to output j.
# Tritter law: P111 = (2 - S + 4 R cos(phi)) / 9.
# Independent road: explicit expansion of the output state in Fock states.
from itertools import permutations
from collections import Counter
from math import factorial
import numpy as np
from scipy.constants import c as light_speed
from scipy.linalg import expm

rng = np.random.default_rng(7)
omega = np.exp(2j * np.pi / 3)
tritter = np.array([[omega ** (j * k) for k in range(3)] for j in range(3)]) / np.sqrt(3)
coupler = np.array([[1, 1j], [1j, 1]]) / np.sqrt(2)
CLASS_A = [(2, 1, 0), (0, 2, 1), (1, 0, 2)]
CLASS_B = [(1, 2, 0), (0, 1, 2), (2, 0, 1)]
BUNCHED = [(3, 0, 0), (0, 3, 0), (0, 0, 3)]


def fock_distribution(U, ports, states):
    """Port-count probabilities from the polynomial in creation operators."""
    poly = {(): 1.0 + 0j}
    for port, state in zip(ports, states):
        new = {}
        for key, coef in poly.items():
            for j in range(len(U)):
                for m, amp in enumerate(state):
                    if amp == 0:
                        continue
                    k2 = tuple(sorted(key + ((j, m),)))
                    new[k2] = new.get(k2, 0) + coef * U[j, port] * amp
        poly = new
    dist = {}
    for key, coef in poly.items():
        weight = abs(coef) ** 2
        for n in Counter(key).values():
            weight *= factorial(n)
        counts = tuple(sum(mode[0] == j for mode in key) for j in range(len(U)))
        dist[counts] = dist.get(counts, 0.0) + weight
    total = sum(dist.values())
    if len(set(ports)) == len(ports):
        assert abs(total - 1) < 1e-10
    return {n: p / total for n, p in dist.items()}


def gram(states):
    return np.conj(states) @ np.transpose(states)


def permutation_formula(U, G, counts):
    slots = [j for j, n in enumerate(counts) for _ in range(n)]
    total = 0
    for s in permutations(range(3)):
        overlap = np.prod([G[s[k], k] for k in range(3)])
        coef = sum(np.prod([U[slots[t[k]], k] * np.conj(U[slots[t[k]], s[k]])
                            for k in range(3)]) for t in permutations(range(3)))
        total += overlap * coef
    return total.real / np.prod([factorial(n) for n in counts])


def tritter_law(G):
    S = abs(G[0, 1]) ** 2 + abs(G[1, 2]) ** 2 + abs(G[2, 0]) ** 2
    triad = G[0, 1] * G[1, 2] * G[2, 0]
    R, phi = abs(triad), np.angle(triad)
    return np.array([(2 - S + 4 * R * np.cos(phi)) / 9,
                     (1 + S + 2 * R * np.cos(phi)) / 9,
                     (1 + 2 * R * np.cos(phi + 2 * np.pi / 3)) / 3,
                     (1 + 2 * R * np.cos(phi - 2 * np.pi / 3)) / 3])


def grouped(dist):
    return np.array([dist[(1, 1, 1)]] + [sum(dist.get(n, 0.0) for n in group)
                                         for group in (BUNCHED, CLASS_A, CLASS_B)])


def bin_weights(r, phi):
    q = np.array([(1 + 2 * r * np.cos((phi + 2 * np.pi * m) / 3)) / 3 for m in range(3)])
    assert q.min() > -1e-12
    return np.clip(q, 0, None)


def time_bin_states(r, phi):
    q = bin_weights(r, phi)
    return np.array([[np.sqrt(q[m]) * omega ** (-m * k) for m in range(3)] for k in range(3)])


def random_states(dim):
    s = rng.normal(size=(3, dim)) + 1j * rng.normal(size=(3, dim))
    return s / np.linalg.norm(s, axis=1)[:, None]


def hom_visibility(a, b):
    """Dip depth relative to the same coupler fed with orthogonal photons."""
    reference = fock_distribution(coupler, [0, 1], np.eye(2))[(1, 1)]
    return 1 - fock_distribution(coupler, [0, 1], [a, b])[(1, 1)] / reference


# General laws on random internal states and a random interferometer
random_U = np.linalg.qr(rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))[0]
for _ in range(4):
    states = random_states(3)
    G = gram(states)
    for i, j in ((0, 1), (1, 2), (2, 0)):
        assert abs(hom_visibility(states[i], states[j]) - abs(G[i, j]) ** 2) < 1e-10
    dist = fock_distribution(random_U, [0, 1, 2], states)
    for counts, p in dist.items():
        assert abs(p - permutation_formula(random_U, G, counts)) < 1e-10
    dist = fock_distribution(tritter, [0, 1, 2], states)
    assert np.allclose(grouped(dist), tritter_law(G), atol=1e-10)
    rephased = states * np.exp(1j * rng.uniform(0, 6, 3))[:, None]
    again = fock_distribution(tritter, [0, 1, 2], rephased)
    assert np.allclose(grouped(again), grouped(dist), atol=1e-10)

# Second-order number correlators are blind to phi; full statistics are not
r = 0.5
correlators, full = [], []
for phi in (0, np.pi / 2, np.pi):
    dist = fock_distribution(random_U, [0, 1, 2], time_bin_states(r, phi))
    correlators.append([sum(p * n[a] * (n[b] - (a == b)) for n, p in dist.items())
                        for a in range(3) for b in range(a, 3)])
    full.append([dist[n] for n in sorted(dist)])
correlator_change = np.ptp(correlators, axis=0).max()
full_change = np.ptp(full, axis=0).max()
assert correlator_change < 1e-10 and full_change > 1e-3

# Worked example: equal visibilities, four triad phases
print("Probabilities, overlaps and visibilities are pure numbers")
print(f"overlap magnitude r = {r:.3f}")
p111 = {}
for deg in (0, 90, 180, -90):
    phi = np.radians(deg)
    states = time_bin_states(r, phi)
    G = gram(states)
    triad = G[0, 1] * G[1, 2] * G[2, 0]
    assert abs(triad - r ** 3 * np.exp(1j * phi)) < 1e-12
    vis = [hom_visibility(states[i], states[j]) for i, j in ((0, 1), (1, 2), (2, 0))]
    assert np.allclose(vis, r ** 2, atol=1e-10)
    g = grouped(fock_distribution(tritter, [0, 1, 2], states))
    p111[deg] = g[0]
    read = (1 - 1.5 * (g[2] + g[3])) + 1j * np.sqrt(3) / 2 * (g[3] - g[2])
    assert abs(read - triad) < 1e-10
    q = bin_weights(r, phi)
    print(f"triad phase {deg} deg: bin weights {q[0]:.4f} {q[1]:.4f} {q[2]:.4f}")
    print(f"  HOM visibilities {vis[0]:.4f} {vis[1]:.4f} {vis[2]:.4f}")
    print(f"  P111 {g[0]:.5f}, all in one port {g[1]:.5f}, class A {g[2]:.5f}, class B {g[3]:.5f}")
    print(f"  R cos(phi) read back {read.real + 0.0:.4f}, R sin(phi) {read.imag + 0.0:.4f}"
          .replace("-0.0000", "0.0000"))
contrast = p111[0] - p111[180]
assert contrast > 0.1
print(f"P111 contrast, 0 minus 180 deg = {contrast:.5f}")
print(f"P111 ratio, 0 over 180 deg = {p111[0] / p111[180]:.4f}")
p_dist = fock_distribution(tritter, [0, 1, 2], np.eye(3))[(1, 1, 1)]
p_same = fock_distribution(tritter, [0, 1, 2], np.ones((3, 1)))[(1, 1, 1)]
print(f"P111 for orthogonal photons = {p_dist:.5f}, for identical photons = {p_same:.5f}")
print(f"random interferometer: largest correlator change with phi below 1e-10: {correlator_change < 1e-10}")
print(f"random interferometer: largest probability change with phi = {full_change:.4f}")

# Allowed phases from Gram eigenvalues, and the resulting spread of P111
def spread_law(r):
    return 8 * r ** 3 / 9 if r <= 0.5 else 2 / 9 * (1 - r) ** 2 * (1 + 2 * r)


phases = np.linspace(0, np.pi, 3601)


def scan(r):
    z = r * np.exp(1j * phases / 3)
    G = np.zeros((len(phases), 3, 3), complex)
    for k in range(3):
        G[:, k, k] = 1
        G[:, k, (k + 1) % 3] = z
        G[:, (k + 1) % 3, k] = z.conj()
    ok = np.linalg.eigvalsh(G)[:, 0] > -1e-9
    values = [tritter_law(G[i])[0] for i in (0, np.flatnonzero(ok)[-1])]
    return phases[ok].max(), values[0] - values[1]


r_grid = np.arange(1, 50) / 50
spreads = np.array([scan(x)[1] for x in r_grid])
# tolerance: one step of the phase grid
assert np.allclose(spreads, [spread_law(x) for x in r_grid], atol=5e-4)
best = int(np.argmax(spreads))
assert abs(r_grid[best] - 0.5) < 1e-12
print(f"largest P111 spread at fixed visibilities = {spreads[best]:.5f} at r = {r_grid[best]:.2f}")
r_high = np.sqrt(0.9)
phi_max, _ = scan(r_high)
phi_law = np.arccos((3 * r_high ** 2 - 1) / (2 * r_high ** 3))
assert abs(phi_max - phi_law) < 2e-3
print(f"V = {r_high**2:.2f}: largest triad phase = {np.degrees(phi_law):.2f} deg, "
      f"P111 spread = {spread_law(r_high):.5f}")

# Device effects left out of the ideal model (rough typical values).
# Crosstalk acts just before the tritter, with no added guide phases in between;
# other guide phases can give larger shifts and a larger sum of contrast changes.
# Extra pairs: the fourth photon has the same internal state as its partner in that
# port, and the detectors click without counting photons.
purity, crosstalk, phase_error, pair_x, eta = 0.95, 0.01, 0.05, 0.01, 0.5
w = (1 + np.sqrt(2 * purity - 1)) / 2
chain = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
leaky = tritter @ expm(1j * np.arcsin(np.sqrt(crosstalk)) * chain)
click = lambda n: 1 - (1 - eta) ** n
double = click(2) * pair_x ** 2 / sum(click(n) * pair_x ** n for n in range(1, 30))
shifts = {name: [] for name in ("spectral impurity", "crosstalk", "phase errors (rms)", "extra pairs")}
for deg in (0, 90, 180):
    states = time_bin_states(r, np.radians(deg))
    ideal = p111[deg]
    mixed = 0.0
    for labels in np.ndindex(2, 2, 2):
        weight = np.prod([(w, 1 - w)[a] for a in labels])
        extended = [np.kron(np.eye(2)[a], s) for a, s in zip(labels, states)]
        mixed += weight * fock_distribution(tritter, [0, 1, 2], extended)[(1, 1, 1)]
    third = w ** 3 + (1 - w) ** 3
    law = (2 - 3 * r ** 2 * purity + 4 * r ** 3 * third * np.cos(np.radians(deg))) / 9
    assert abs(mixed - law) < 1e-10
    shifts["spectral impurity"].append(mixed - ideal)
    shifts["crosstalk"].append(fock_distribution(leaky, [0, 1, 2], states)[(1, 1, 1)] - ideal)
    draws = [fock_distribution(tritter, [0, 1, 2],
             states * np.exp(1j * phase_error * rng.normal(size=(3, 3))))[(1, 1, 1)] - ideal
             for _ in range(200)]
    shifts["phase errors (rms)"].append(np.sqrt(np.mean(np.square(draws))))
    extra = np.mean([sum(p * np.prod([click(n) for n in counts]) / eta ** 3 for counts, p in
                     fock_distribution(tritter, [0, 1, 2, k], list(states) + [states[k]]).items())
                     for k in range(3)])
    shifts["extra pairs"].append(3 * double * (extra - ideal))
print(f"purity {purity}, crosstalk {crosstalk}, phase error {phase_error} rad, "
      f"pair parameter {pair_x}, efficiency {eta}")
print(f"visibility with this purity = {r**2 * purity:.4f}, Tr(rho^3) = {third:.4f}")
print(f"share of heralded trials with one extra photon = {3 * double:.4f}")
print("change of P111 at 0, 90, 180 deg:")
for name, values in shifts.items():
    print(f"  {name}: " + ", ".join(f"{round(v, 5) + 0.0:.5f}" for v in values))
contrast_loss = sum(abs(v[0] - v[2]) if "rms" not in name else v[0] + v[2]
                    for name, v in shifts.items())
assert contrast_loss < contrast
print(f"sum of contrast changes, taken with one sign = {contrast_loss:.5f}")

# Gaussian pulses: bin overlap, delay mismatch, bandwidth
sigma, spacing, mismatch, wavelength = 10.0, 100.0, 1.0, 1550.0  # ps, ps, ps, nm
t = np.linspace(-200, 300, 50001)
dt = t[1] - t[0]
pulse = lambda x: (2 * np.pi * sigma ** 2) ** -0.25 * np.exp(-x ** 2 / (4 * sigma ** 2))
overlap = lambda shift: np.sum(pulse(t) * pulse(t - shift)) * dt
for shift in (spacing, mismatch):
    assert abs(overlap(shift) / np.exp(-shift ** 2 / (8 * sigma ** 2)) - 1) < 1e-6
sigma_omega = np.sqrt(np.sum(np.gradient(pulse(t), dt) ** 2) * dt)  # rad/ps
assert abs(sigma_omega * 2 * sigma - 1) < 1e-4
width_nm = (wavelength * 1e-9) ** 2 / light_speed * sigma_omega * 1e12 / (2 * np.pi) * 1e9
print(f"pulse rms duration {sigma:.0f} ps, bin spacing {spacing:.0f} ps, wavelength {wavelength:.0f} nm")
print(f"amplitude overlap of neighbouring bins = {overlap(spacing):.2e}")
print(f"relative visibility loss for {mismatch:.0f} ps mismatch = {1 - overlap(mismatch)**2:.5f}")
print(f"rms photon bandwidth = {width_nm:.4f} nm")
print("done: every assertion held")
```

It prints:

```
Probabilities, overlaps and visibilities are pure numbers
overlap magnitude r = 0.500
triad phase 0 deg: bin weights 0.6667 0.1667 0.1667
  HOM visibilities 0.2500 0.2500 0.2500
  P111 0.19444, all in one port 0.22222, class A 0.29167, class B 0.29167
  R cos(phi) read back 0.1250, R sin(phi) 0.0000
triad phase 90 deg: bin weights 0.6220 0.0447 0.3333
  HOM visibilities 0.2500 0.2500 0.2500
  P111 0.13889, all in one port 0.19444, class A 0.26116, class B 0.40550
  R cos(phi) read back 0.0000, R sin(phi) 0.1250
triad phase 180 deg: bin weights 0.5000 0.0000 0.5000
  HOM visibilities 0.2500 0.2500 0.2500
  P111 0.08333, all in one port 0.16667, class A 0.37500, class B 0.37500
  R cos(phi) read back -0.1250, R sin(phi) 0.0000
triad phase -90 deg: bin weights 0.6220 0.3333 0.0447
  HOM visibilities 0.2500 0.2500 0.2500
  P111 0.13889, all in one port 0.19444, class A 0.40550, class B 0.26116
  R cos(phi) read back 0.0000, R sin(phi) -0.1250
P111 contrast, 0 minus 180 deg = 0.11111
P111 ratio, 0 over 180 deg = 2.3333
P111 for orthogonal photons = 0.22222, for identical photons = 0.33333
random interferometer: largest correlator change with phi below 1e-10: True
random interferometer: largest probability change with phi = 0.0468
largest P111 spread at fixed visibilities = 0.11111 at r = 0.50
V = 0.90: largest triad phase = 5.42 deg, P111 spread = 0.00170
purity 0.95, crosstalk 0.01, phase error 0.05 rad, pair parameter 0.01, efficiency 0.5
visibility with this purity = 0.2375, Tr(rho^3) = 0.9250
share of heralded trials with one extra photon = 0.0443
change of P111 at 0, 90, 180 deg:
  spectral impurity: 0.00000, 0.00417, 0.00833
  crosstalk: -0.00047, 0.00064, 0.00174
  phase errors (rms): 0.00018, 0.00029, 0.00054
  extra pairs: 0.01539, 0.01416, 0.01293
sum of contrast changes, taken with one sign = 0.01373
pulse rms duration 10 ps, bin spacing 100 ps, wavelength 1550 nm
amplitude overlap of neighbouring bins = 3.73e-06
relative visibility loss for 1 ps mismatch = 0.00250
rms photon bandwidth = 0.0638 nm
done: every assertion held
```
